# Why Doping Weakens Phonon Satellites in Polar Oxides: a program that tests the result

```python
"""
Result under test: in a strongly polar oxide such as the one modelled here,
carriers weaken the lattice-derived (polaron) satellite when their plasma
energy wp is comparable with or above the LO phonon energy. In a weakly polar
crystal the lattice share defined below borrows plasmon strength near wp = wLO
and can far exceed the bare weight, so it does not measure the satellite there.
The dynamically screened interaction is W = v/(eps_inf*e), with
    e = eps_c(q,w) - Delta^2/(w^2-wTO^2),  Delta^2 = wLO^2-wTO^2,
and eps_c is the carrier dielectric function relative to eps_inf.
Satellite weight a: first hole-side satellite at k_F divided by the
quasiparticle weight, to first order in W (the cumulant exponent).
Lattice share: line weight times squared lattice component of the mode.
Internal units: eV and nm; frequencies are given as energies.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

E2 = const.e / const.epsilon_0 * 1e9              # e^2/epsilon_0, eV nm
MASS, EPS_INF, EPS_0, W_LO = 0.3, 5.0, 15.0, 0.080
H2M = const.hbar**2 / (MASS * const.m_e * const.e) * 1e18   # hbar^2/m


def gauss(lower, upper, number):
    x, weight = np.polynomial.legendre.leggauss(number)
    half = (upper - lower) / 2
    return lower + half * (x + 1), half * weight


def lattice(w_lo):
    w_to2 = w_lo**2 * EPS_INF / EPS_0
    return w_to2, w_lo**2 - w_to2


def carriers(density):
    k_f = (3 * np.pi**2 * density)**(1 / 3)
    wp2 = E2 * density * H2M / EPS_INF
    k_tf2 = E2 * k_f / (np.pi**2 * EPS_INF * H2M)
    return k_f, wp2, k_tf2


def lindhard_excess(q, y, density):
    """Carrier dielectric function minus one at imaginary frequency i*y."""
    k_f, _, k_tf2 = carriers(density)
    s = q / (2 * k_f)
    u = y / (H2M * k_f * q)
    log = np.log1p(4 * s / ((1 - s)**2 + u**2))
    angles = np.arctan2(1 + s, u) + np.arctan2(1 - s, u)
    closed = 0.5 * (1 + (1 - s**2 + u**2) / (4 * s) * log - u * angles)
    # The closed form cancels badly at large u; use frequency moments there.
    v2 = np.maximum(u, 50.0)**2
    moments = (1 - (s**2 + 3 / 5) / v2
               + (s**4 + 2 * s**2 + 3 / 7) / v2**2) / (3 * v2)
    return k_tf2 / q**2 * np.where(u > 50.0, moments, closed)


def lindhard(q, y, density):
    return 1 + lindhard_excess(q, y, density)


def coupled_modes(pole2, wp2, w_lo):
    """Mode energies, strengths and lattice shares of 1/e."""
    w_to2, delta2 = lattice(w_lo)
    pole2 = np.atleast_1d(pole2)
    charge = np.array([np.sqrt(delta2), np.sqrt(wp2)])
    matrix = np.tile(np.outer(charge, charge), (len(pole2), 1, 1))
    matrix[:, 0, 0] += w_to2
    matrix[:, 1, 1] += pole2
    square, vectors = np.linalg.eigh(matrix)
    strength = np.einsum('i,qij->qj', charge, vectors)**2
    return np.sqrt(square), strength, vectors[:, 0, :]**2


def prefactor(k_f):
    return E2 / (4 * np.pi**2 * EPS_INF * H2M * k_f)


def satellite_weights(density, w_lo=W_LO):
    """Bare, static, dynamic lattice weight, and electronic remainder."""
    k_f, wp2, _ = carriers(density)
    q, dq = gauss(0, 2 * k_f, 160)
    recoil = H2M * (k_f * q - q**2 / 2)
    static = lindhard(q, 0 * q, density)
    energy, strength, share = coupled_modes(wp2 / (static - 1), wp2, w_lo)
    line = strength / (2 * energy) * (
        1 / energy - 1 / (energy + recoil[:, None]))
    delta2 = lattice(w_lo)[1]
    bare = delta2 / (2 * w_lo) * (1 / w_lo - 1 / (w_lo + recoil))
    measure = prefactor(k_f) * dq / q
    return np.array([measure @ bare, measure @ (bare / static**2),
                     measure @ (line * share).sum(1),
                     measure @ (line * (1 - share)).sum(1)])


def total_from_imaginary_axis(density, full_lindhard):
    """Total satellite weight from W at imaginary frequencies."""
    k_f, wp2, _ = carriers(density)
    w_to2, delta2 = lattice(W_LO)
    q, dq = gauss(0, 2 * k_f, 100)
    angle, da = gauss(0, np.pi / 2, 400)
    recoil = H2M * (k_f * q - q**2 / 2)
    y = recoil[:, None] * np.tan(angle)[None, :]
    static = lindhard(q, 0 * q, density)
    if full_lindhard:
        eps_c = lindhard(q[:, None], y, density)
    else:
        eps_c = 1 + wp2 / (y**2 + (wp2 / (static - 1))[:, None])
    inverse = 1 / (eps_c + delta2 / (y**2 + w_to2))
    inverse_static = 1 / (static + delta2 / w_to2)
    inner = ((inverse - inverse_static[:, None]) @ da) / np.pi
    return prefactor(k_f) * np.sum(dq / q * inner)


w_to2, delta2 = lattice(W_LO)
n_cross = W_LO**2 * EPS_INF / (E2 * H2M)
ratios = [0.1, 0.3, 1.0, 2.0, 3.0]

# Lindhard formula against direct integration over occupied states.
k_f, wp2, _ = carriers(n_cross)
k, dk = gauss(0, k_f, 100)
mu, dmu = gauss(-1, 1, 100)
for q_test in (0.01 * k_f, 0.4 * k_f, 1.3 * k_f):
    gap = H2M * (k[:, None] * q_test * mu + q_test**2 / 2)
    chi = (dk * k**2) @ (2 * gap / (gap**2 + W_LO**2)) @ dmu
    direct = E2 / (EPS_INF * q_test**2) * chi / (2 * np.pi**2)
    assert abs(direct / lindhard_excess(q_test, W_LO, n_cross) - 1) < 1e-7

# Screened-phonon split and mode expansion against the direct inverse.
w = 0.06 + 0.013j
pole2 = 0.03**2
eps_c = 1 - wp2 / (w**2 - pole2)
direct = 1 / (eps_c - delta2 / (w**2 - w_to2))
split = 1 / eps_c + delta2 / eps_c**2 / (w**2 - w_to2 - delta2 / eps_c)
energy, strength, _ = coupled_modes(pole2, wp2, W_LO)
expanded = 1 + np.sum(strength / (w**2 - energy**2))
assert abs(split - direct) < 1e-10 and abs(expanded - direct) < 1e-10

# Long-wavelength closed forms and the high-density law.
for r in ratios + [30.0]:
    energy, strength, _ = coupled_modes(0.0, (r * W_LO)**2, W_LO)
    total2 = W_LO**2 * (1 + r**2)
    root = np.sqrt(total2**2 - 4 * (r * W_LO)**2 * w_to2)
    plus2 = (total2 + root) / 2
    minus2 = (r * W_LO)**2 * w_to2 / plus2
    s_minus = minus2 * (w_to2 - minus2) / (plus2 - minus2)
    assert np.allclose(energy[0]**2, [minus2, plus2], rtol=1e-8)
    assert abs(strength[0, 0] / s_minus - 1) < 1e-6
high_density_ratio = s_minus / (delta2 * w_to2**2 / (30 * W_LO)**4)
assert abs(high_density_ratio - 1) < 0.02

# Satellites of a static hole: diagonalize two coupled oscillators in the
# uncoupled Fock basis (energies in units of wLO).
size, hole_coupling = 26, 0.5
d2 = delta2 / W_LO**2
m11, m22, m12 = 1.0, 1.2, np.sqrt(d2)
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
number, one = np.diag(np.arange(size) + 0.5), np.eye(size)
x1 = np.kron((lower + lower.T) / np.sqrt(2 * np.sqrt(m11)), one)
x2 = np.kron(one, (lower + lower.T) / np.sqrt(2 * np.sqrt(m22)))
h_before = (np.sqrt(m11) * np.kron(number, one)
            + np.sqrt(m22) * np.kron(one, number) + m12 * x1 @ x2)
h_after = h_before + hole_coupling * (np.sqrt(d2) * x1 + x2)
ground = np.linalg.eigh(h_before)[1][:, 0]
levels, states = np.linalg.eigh(h_after)
overlap = (states.T @ ground)**2
energy, strength, _ = coupled_modes(0.2, 1.0, 1.0)
fock_error = 0.0
for wj, sj in zip(energy[0], strength[0]):
    index = np.argmin(abs(levels - levels[0] - wj))
    expected = hole_coupling**2 * sj / (2 * wj**3)
    fock_error = max(fock_error, abs(overlap[index] / overlap[0] - expected))
assert fock_error < 1e-4

# Bare weight against integration over the occupied Fermi sphere.
fermi = H2M * k_f**2 / 2


def sphere(t):
    denominator = W_LO + fermi * (1 - t**2)
    return t * np.log((1 + t) / (1 - t)) / denominator**2


sphere_weight = (E2 * delta2 / (2 * W_LO * EPS_INF) * k_f
                 / (4 * np.pi**2) * quad(sphere, 0, 1)[0])
assert abs(sphere_weight / satellite_weights(n_cross)[0] - 1) < 1e-5

alpha = (E2 / (4 * np.pi) * (1 / EPS_INF - 1 / EPS_0)
         / np.sqrt(2 * H2M * W_LO))
print(f"effective mass = {MASS:.2f} m_e")
print(f"eps_inf = {EPS_INF:.1f}, eps_0 = {EPS_0:.1f}")
print(f"LO energy = {1e3*W_LO:.1f} meV")
print(f"TO energy = {1e3*np.sqrt(w_to2):.1f} meV")
print(f"Frohlich alpha = {alpha:.3f}")
print(f"density at wp=wLO = {n_cross*1e21:.3e} cm^-3")
print("Long-wavelength modes; S in units of Delta^2:")
for r in ratios:
    energy, strength, _ = coupled_modes(0.0, (r * W_LO)**2, W_LO)
    e, s = 1e3 * energy[0], strength[0] / delta2
    print(f" wp/wLO={r:.1f}: w-={e[0]:.2f}, w+={e[1]:.2f} meV;"
          f" S-={s[0]:.5f}, S+={s[1]:.3f}")

print("Satellite weights at k_F, relative to quasiparticle:")
relative, lattice_w = {}, {}
for r in ratios:
    density = r**2 * n_cross
    k_f, wp2, k_tf2 = carriers(density)
    bare, static, dynamic, electronic = satellite_weights(density)
    relative[r] = dynamic / bare

    # All-q sum-rule bound and lattice part of W at i*wLO, full Lindhard.
    q, dq = gauss(0, 2 * k_f, 160)
    for y in (0.3 * W_LO, W_LO, 3 * W_LO):
        excess = lindhard_excess(q, y + 0 * q, density)
        assert np.all(excess > 0)
        assert np.all(excess <= wp2 / y**2 * (1 + 1e-6))
    eps_c = lindhard(q, W_LO + 0 * q, density)
    lattice_part = 1 / eps_c - 1 / (eps_c + delta2 / (W_LO**2 + w_to2))
    bare_part = 1 - 1 / (1 + delta2 / (W_LO**2 + w_to2))
    remaining = lattice_part / bare_part
    assert np.all(remaining >= (1 + r**2)**-2 * (1 - 1e-6))
    lattice_w[r] = np.sum(dq * remaining) / (2 * k_f)

    # Mode sum against imaginary axis; then the full Lindhard response.
    total = dynamic + electronic
    same_model = total_from_imaginary_axis(density, False)
    assert abs(same_model / total - 1) < 1e-3
    full = total_from_imaginary_axis(density, True)
    # A single pole merges plasmon and pair continuum: a coarse model.
    assert abs(total / full - 1) < 0.30

    print(f"wp/wLO={r:.1f}: n={density*1e21:.3e} cm^-3,"
          f" E_F={1e3*H2M*k_f**2/2:.2f} meV")
    print(f" k_F={k_f:.3f}, k_TF={np.sqrt(k_tf2):.3f},"
          f" wLO/v_F={W_LO/(H2M*k_f):.3f} nm^-1")
    print(f" lattice: bare={bare:.4f}, static={static:.4f},"
          f" dynamic={dynamic:.4f}")
    print(f" dynamic/bare={relative[r]:.3f},"
          f" static/bare={static/bare:.3f}")
    print(f" electronic={electronic:.4f}; total: model={total:.4f},"
          f" Lindhard={full:.4f}")
    print(f" lattice part of W at i*wLO, q-mean/bare={lattice_w[r]:.3f}")
    if r == 0.1:
        assert abs(relative[r] - 1) < 0.15 and static / bare < 0.5
    if r == 3.0:
        assert electronic > dynamic

assert relative[0.3] > 0.8 and relative[3.0] < 0.35
assert lattice_w[0.3] > 0.8 and lattice_w[3.0] < 0.5

# Same carriers, phonon energies ten times higher: screening is too slow.
fast_density = 9 * n_cross
fast = satellite_weights(fast_density, 10 * W_LO)
fast_ratio = fast[2] / fast[0]
assert fast_ratio > 0.8
plasma = np.sqrt(carriers(fast_density)[1])
print(f"Carriers with wp={1e3*plasma:.0f} meV, phonons raised tenfold:")
print(f" LO energy={1e4*W_LO:.0f} meV, dynamic/bare={fast_ratio:.3f}")
print(f"high-density S- / asymptotic law at wp=30 wLO:"
      f" {high_density_ratio:.4f}")
print(f"largest Fock-space satellite error = {fock_error:.1e}")
print("success")
```

It prints:

```
effective mass = 0.30 m_e
eps_inf = 5.0, eps_0 = 15.0
LO energy = 80.0 meV
TO energy = 46.2 meV
Frohlich alpha = 0.952
density at wp=wLO = 6.962e+18 cm^-3
Long-wavelength modes; S in units of Delta^2:
 wp/wLO=0.1: w-=4.60, w+=80.27 meV; S-=0.00163, S+=1.013
 wp/wLO=0.3: w-=13.45, w+=82.43 meV; S-=0.01251, S+=1.122
 wp/wLO=1.0: w-=34.27, w+=107.82 meV; S-=0.02526, S+=2.475
 wp/wLO=2.0: w-=42.53, w+=173.76 meV; S-=0.00485, S+=6.995
 wp/wLO=3.0: w-=44.51, w+=249.04 meV; S-=0.00118, S+=14.499
Satellite weights at k_F, relative to quasiparticle:
wp/wLO=0.1: n=6.962e+16 cm^-3, E_F=2.06 meV
 k_F=0.127, k_TF=0.429, wLO/v_F=2.475 nm^-1
 lattice: bare=0.0478, static=0.0004, dynamic=0.0494
 dynamic/bare=1.034, static/bare=0.009
 electronic=0.2671; total: model=0.3165, Lindhard=0.3470
 lattice part of W at i*wLO, q-mean/bare=0.984
wp/wLO=0.3: n=6.266e+17 cm^-3, E_F=8.90 meV
 k_F=0.265, k_TF=0.618, wLO/v_F=1.190 nm^-1
 lattice: bare=0.0942, static=0.0024, dynamic=0.0992
 dynamic/bare=1.052, static/bare=0.026
 electronic=0.1344; total: model=0.2335, Lindhard=0.2506
 lattice part of W at i*wLO, q-mean/bare=0.873
wp/wLO=1.0: n=6.962e+18 cm^-3, E_F=44.32 meV
 k_F=0.591, k_TF=0.923, wLO/v_F=0.533 nm^-1
 lattice: bare=0.1675, static=0.0111, dynamic=0.0847
 dynamic/bare=0.506, static/bare=0.066
 electronic=0.1016; total: model=0.1863, Lindhard=0.1972
 lattice part of W at i*wLO, q-mean/bare=0.496
wp/wLO=2.0: n=2.785e+19 cm^-3, E_F=111.68 meV
 k_F=0.938, k_TF=1.164, wLO/v_F=0.336 nm^-1
 lattice: bare=0.1966, static=0.0192, dynamic=0.0412
 dynamic/bare=0.210, static/bare=0.098
 electronic=0.1167; total: model=0.1579, Lindhard=0.1675
 lattice part of W at i*wLO, q-mean/bare=0.386
wp/wLO=3.0: n=6.266e+19 cm^-3, E_F=191.76 meV
 k_F=1.229, k_TF=1.332, wLO/v_F=0.256 nm^-1
 lattice: bare=0.2009, static=0.0233, dynamic=0.0373
 dynamic/bare=0.186, static/bare=0.116
 electronic=0.1024; total: model=0.1397, Lindhard=0.1482
 lattice part of W at i*wLO, q-mean/bare=0.383
Carriers with wp=240 meV, phonons raised tenfold:
 LO energy=800 meV, dynamic/bare=1.010
high-density S- / asymptotic law at wp=30 wLO: 0.9985
largest Fock-space satellite error = 1.2e-16
success
```
